# Saturation current and forward voltage of an ideal short-base diode against temperature

## 1. Conventions and premises

$k$ is the Boltzmann constant, $q>0$ the elementary charge, $T$ the absolute temperature. $V>0$ is forward bias, and the forward current density $J$ is counted positive. The diode is an n⁺p junction. The coordinate $x$ runs from the depletion edge in the p-type base ($x=0$) to the base contact ($x=W$).

Premises:

1. Bands are parabolic with temperature-independent density-of-states masses $m_c$ and $m_v$. Carriers are nondegenerate, so Boltzmann statistics hold.
2. The base has uniform, fully ionised acceptor density $N$, with $N\gg n_i$. Injection is low: the hole density in the base stays at $N$.
3. Electrons cross the neutral base by diffusion. The contact holds their density at the equilibrium value $n_{p0}$.
4. Hole injection into the n⁺ side, generation and recombination in the depletion layer, and series resistance are left out.
5. $W$ and $N$ do not depend on temperature, and $W$ does not depend on bias.
6. The base is short: $W\ll L$, where $L=\sqrt{D\tau}$ is the electron diffusion length, $D$ the diffusion coefficient and $\tau$ the lifetime.
7. The electron mobility in the base follows $\mu=\mu_r(T/T_r)^{-m}$, with $T_r$ a reference temperature.
8. Over the temperature range used, the gap is linear: $E_g=E_{g0}-aT$. Here $E_{g0}$ is the intercept of this straight line at $T=0$.

## 2. Intrinsic density

The conduction band has the density of states

$$g(E)=\frac{1}{2\pi^2}\left(\frac{2m_c}{\hbar^2}\right)^{3/2}\sqrt{E-E_c}.$$

Multiply by the Boltzmann factor $e^{-(E-E_F)/kT}$, set $z=(E-E_c)/kT$, and integrate to infinity:

$$n=\frac{1}{2\pi^2}\left(\frac{2m_ckT}{\hbar^2}\right)^{3/2}e^{-(E_c-E_F)/kT}\int_0^\infty\sqrt z\,e^{-z}\,dz .$$

The integral equals $\sqrt\pi/2$. Hence

$$n=N_c\,e^{-(E_c-E_F)/kT},\qquad N_c=2\left(\frac{m_ckT}{2\pi\hbar^2}\right)^{3/2}.$$

The same steps for holes give $p=N_v\,e^{-(E_F-E_v)/kT}$, with $m_v$ in place of $m_c$. In the product the Fermi level cancels:

$$n_i^2=np=N_cN_v\,e^{-E_g/kT}=4\left(\frac{kT}{2\pi\hbar^2}\right)^3(m_cm_v)^{3/2}e^{-E_g/kT}. \tag{1}$$

The prefactor of $n_i^2$ therefore varies as $T^3$.

## 3. Saturation current density

**Boundary value at the junction.** Under bias, electrons and holes have separate quasi-Fermi levels $F_n$ and $F_p$. Take both as constant across the depletion layer, where they differ by $qV$. Then

$$np=n_i^2\,e^{(F_n-F_p)/kT}=n_i^2\,e^{qV/kT}.$$

At $x=0$ the hole density is $N$, by low injection. With $n_{p0}=n_i^2/N$, the excess electron density $u=n-n_{p0}$ obeys

$$u(0)=\frac{n_i^2}{N}\left(e^{qV/kT}-1\right),\qquad u(W)=0.$$

**Diffusion.** The steady-state continuity equation is $D\,u''=u/\tau$, or $L^2u''=u$. Its solution with these boundary values is

$$u(x)=u(0)\,\frac{\sinh[(W-x)/L]}{\sinh(W/L)}.$$

Electrons move towards $+x$, so the conventional current points towards $-x$, from p to n. This is the forward direction. Its density at the depletion edge is

$$J=-qD\,u'(0)=\frac{qD}{L}\coth\!\left(\frac WL\right)u(0).$$

**Short base.** As $y=W/L\to0$, $y\coth y\to1$, so $\coth(W/L)/L\to1/W$. Thus

$$J=J_0\left(e^{qV/kT}-1\right),\qquad J_0=\frac{qD\,n_i^2}{NW}. \tag{2}$$

The lifetime has dropped out.

## 4. Power of temperature in $J_0$

For nondegenerate electrons the Einstein relation gives $D=kT\mu/q$. Insert it into (2):

$$J_0=\frac{kT\mu\,n_i^2}{NW}. \tag{3}$$

Count the powers of $T$:

- the factor $kT$ gives $T^1$;
- the mobility gives $T^{-m}$;
- the prefactor of $n_i^2$ gives $T^3$.

The linear gap splits the exponential:

$$e^{-E_g/kT}=e^{-(E_{g0}-aT)/kT}=e^{a/k}\,e^{-E_{g0}/kT}.$$

The factor $e^{a/k}$ is independent of temperature. The slope of the gap thus raises $J_0$ by a constant factor, while the intercept $E_{g0}$ remains in the exponent. Relative to the reference temperature,

$$\boxed{\;\frac{J_0(T)}{J_0(T_r)}=\left(\frac{T}{T_r}\right)^{\gamma}\exp\!\left[-\frac{E_{g0}}{k}\left(\frac1T-\frac1{T_r}\right)\right],\qquad \gamma=4-m\;} \tag{4}$$

The logarithmic derivative is

$$\frac{d\ln J_0}{dT}=\frac{\gamma}{T}+\frac{E_{g0}}{kT^2}. \tag{5}$$

**Why the intercept appears.** For a differentiable gap $E_g(T)$ of any shape, the same differentiation gives

$$\frac{d\ln J_0}{dT}=\frac{\gamma}{T}+\frac{E_g-T\,dE_g/dT}{kT^2}.$$

The numerator $E_g-T\,dE_g/dT$ is the intercept at zero temperature of the tangent to $E_g(T)$. A slope at one temperature therefore needs the gap and its derivative at that temperature. Premise 8 extends the tangent to a range.

## 5. Forward voltage at fixed current

Solve (2) for the voltage:

$$V=\frac{kT}{q}\ln\!\left(1+\frac{J}{J_0}\right).$$

Hold $J$ fixed and differentiate. The prefactor contributes $V/T$. The logarithm contributes

$$\frac{d}{dT}\ln\!\left(1+\frac J{J_0}\right)=-\frac{J}{J+J_0}\,\frac{d\ln J_0}{dT}.$$

From (2), $J/(J+J_0)=1-e^{-qV/kT}$. With (5),

$$\frac{dV}{dT}=\frac VT-\left(1-e^{-qV/kT}\right)\left(\frac{E_{g0}}{qT}+\frac{\gamma k}{q}\right). \tag{6}$$

For $qV\gg kT$ the term $e^{-qV/kT}$ is dropped against 1:

$$\boxed{\;\left.\frac{dV}{dT}\right|_J=\frac{V-E_{g0}/q}{T}-\frac{\gamma k}{q}\;} \tag{7}$$

The voltage falls on heating as long as $V<E_{g0}/q+\gamma kT/q$. Two opposing effects are at work. The thermal voltage $kT/q$ grows, which gives $+V/T$. The saturation current grows too, so that less bias is needed for the same $J$; this gives the negative terms.

**Voltage over a range.** In the same limit $V=(kT/q)\ln(J/J_0)$. Insert (4) and write $V_r=V(T_r)$ at the same current:

$$V(T)=\frac{E_{g0}}q\left(1-\frac T{T_r}\right)+V_r\frac T{T_r}-\gamma\,\frac{kT}{q}\ln\frac T{T_r}. \tag{8}$$

The first two terms are linear in $T$. The last term carries the curvature, $d^2V/dT^2=-\gamma k/(qT)$.

## 6. Two matched diodes

Two diodes are matched if they have the same area and the same $J_0(T)$. Keep them at a common temperature and drive them with currents in the fixed ratio $r=I_2/I_1>1$. Because the areas agree, $J_2/J_1=r$. For $qV_1\gg kT$,

$$\Delta V=V_2-V_1=\frac{kT}{q}\left(\ln\frac{J_2}{J_0}-\ln\frac{J_1}{J_0}\right)=\frac{kT}{q}\ln r. \tag{9}$$

$J_0$ has cancelled, and with it $E_{g0}$, $\gamma$, $N$ and $W$. The difference is proportional to absolute temperature.

Result (7) agrees with this. Subtract it for the two diodes: the terms in $E_{g0}$ and $\gamma$ cancel, leaving

$$\frac{dV_2}{dT}-\frac{dV_1}{dT}=\frac{V_2-V_1}{T}=\frac kq\ln r.$$

The diode with the larger current thus has the algebraically larger slope.

**Cancelling the linear drift.** Form $S(T)=V_1(T)+G\,\Delta V(T)$ with a constant gain $G$, and require $dS/dT=0$ at $T_r$:

$$G=-\frac{(dV_1/dT)_{T_r}}{(k/q)\ln r}.$$

By (7) and (9),

$$G\,\Delta V(T)=\frac{T}{T_r}\left(\frac{E_{g0}}q+\frac{\gamma kT_r}{q}-V_1(T_r)\right).$$

Add (8) for diode 1. The terms in $V_1(T_r)$ cancel, and so do those in $E_{g0}T/T_r$:

$$S(T)=\frac{E_{g0}}q+\gamma\,\frac{kT}{q}\left(1-\ln\frac T{T_r}\right). \tag{10}$$

Its derivative is $-\gamma(k/q)\ln(T/T_r)$. For $\gamma>0$ it is positive below $T_r$ and negative above, so $S$ has its maximum at $T_r$, of height $E_{g0}/q+\gamma kT_r/q$.

## 7. Numerical illustration: silicon pair at current ratio 10

**Inputs.** The reference temperature is $T_r$ = 300 K. The silicon gap there is 1.12 eV (compiled value, Wing 2021). The model takes an assumed gap slope $a$ = 0.25 meV/K and an assumed mobility exponent $m$ = 1.5. The diode with the smaller current is given to read $V_1$ = 0.65 V at $T_r$.

**Parameters.** The intercept is $E_{g0}=E_g(T_r)+aT_r$ = 1.20 eV, and $\gamma=4-m$ = 2.5. By (5), the saturation current of the model grows at a relative rate of 16.2 percent per kelvin at $T_r$. The dropped term $e^{-qV_1/kT_r}$ is 1.2 × 10⁻¹¹.

**Voltages and slopes at $T_r$.** Equation (9) gives $\Delta V$ = 59.5 mV, hence $V_2$ = 0.7095 V. Equation (7) gives

- diode 1: $dV_1/dT$ = −2.03 mV/K, of which the term $-\gamma k/q$ supplies −0.215 mV/K;
- diode 2: $dV_2/dT$ = −1.83 mV/K;
- difference: $d(\Delta V)/dT$ = 0.198 mV/K.

Both forward voltages fall on heating, while their difference rises.

**Compensated sum.** The gain that cancels the slope at $T_r$ is $G$ = 10.2. Equations (8), (9) and (10), with both currents held fixed, give:

| $T$ (K) | $V_1$ (V) | $V_2$ (V) | $\Delta V$ (mV) | $S$ (V) |
|---|---|---|---|---|
| 280 | 0.6905 | 0.7461 | 55.6 | 1.25948 |
| 300 | 0.6500 | 0.7095 | 59.5 | 1.25963 |
| 320 | 0.6092 | 0.6727 | 63.5 | 1.25949 |

The columns for $V_1$, $V_2$ and $S$ depend on the assumed $a$ and $m$. The column for $\Delta V$ does not: it follows from $T$ and $r$ alone, so the pair reads the temperature as $T=q\,\Delta V/(k\ln r)$.